# Electron shading potential in a high-aspect-ratio slot

A slot etched into a wafer admits vertical ions more readily than isotropic electrons. An isolated floor therefore charges positively. The derivation below finds its potential when the slot interior is free of electric field, and then the limit set by the ion energy when the mask floats.

## Premises and conventions

The slot is infinitely long, with width $w$, depth $d$ and aspect ratio $A=d/w$. The coordinate $x$ runs across it and $z$ points down into it. The elementary charge is $e>0$, and $T_e$ is the electron temperature in energy units, so $T_e/e$ is a voltage.

1. The plasma is uniform along the wafer. It contains electrons and one species of singly charged positive ion. At the sheath edge, at potential $V_s$, the ion density is $n_s$. The electrons moving toward the wafer there follow a Maxwellian normalised to the same $n_s$.
2. The ions are cold and enter the sheath vertically at the Bohm speed $\sqrt{T_e/m_i}$. Their flux is $\Gamma_i=n_s\sqrt{T_e/m_i}$.
3. Sheath and slot are collisionless. Surfaces absorb every particle that strikes them and emit none.
4. The floor is electrically isolated. The sidewalls and the mask top are conductors insulated from the floor. A guard circuit holds them at the floor potential $V$ and carries off the current they collect.
5. The potential equals $V$ throughout the slot and in its opening plane. The potential above that plane depends on height alone and falls monotonically from $V_s$ to $V\le V_s$.
6. The plasma changes slowly enough for the floor to be in current balance at each instant of the afterglow.

The reference is a flat, isolated surface under the same plasma. Its potential is $V_f$, and the shading potential is $U=V-V_f$.

## Step 1: electrons that cross the sheath

An electron loses kinetic energy $e(V_s-V)$ on its way to the opening. By Liouville's theorem the phase-space density is constant along its path. Every downward velocity at the opening traces back to a downward velocity at the sheath edge. The distribution at the opening is therefore

$$
f=n_s\left(\frac{m_e}{2\pi T_e}\right)^{3/2}
\exp\!\left[-\frac{m_ev^2/2+e(V_s-V)}{T_e}\right],\qquad v_z>0 .
$$

The barrier has reduced the density but left the velocity distribution isotropic over the downward hemisphere. Integrating $v_zf$ over $v_z>0$ and over all $v_x,v_y$ gives the flux

$$
\Gamma_e(V)=n_s\sqrt{\frac{T_e}{2\pi m_e}}\;e^{-e(V_s-V)/T_e}. \tag{1}
$$

## Step 2: electrons that reach the floor

Motion along the slot does not affect whether an electron strikes a sidewall, so $v_y$ can be integrated out. In the $x$–$z$ plane write $v_x=v_\perp\sin\theta$ and $v_z=v_\perp\cos\theta$. The flux element is proportional to

$$
v_z\,e^{-(m_ev_\perp^2/2)/T_e}\,dv_x\,dv_z
= v_\perp^2\cos\theta\;e^{-(m_ev_\perp^2/2)/T_e}\,dv_\perp\,d\theta .
$$

The angular part separates. Normalised over $-\pi/2<\theta<\pi/2$, it is $\tfrac12\cos\theta\,d\theta$.

With no field in the slot, electrons travel in straight lines. One entering at angle $\theta$ shifts sideways by $d|\tan\theta|$ before it reaches the floor depth. Entry points are uniform across $w$, so the fraction that avoids the sidewalls is $1-A|\tan\theta|$ when this is positive, and zero otherwise. The limiting angle satisfies $\tan\theta_m=1/A$. Using the symmetry in $\theta$,

$$
\begin{aligned}
k_e&=\int_0^{\theta_m}\cos\theta\,(1-A\tan\theta)\,d\theta\\
&=\sin\theta_m-A(1-\cos\theta_m).
\end{aligned}
$$

Since $\sin\theta_m=1/\sqrt{1+A^2}$ and $\cos\theta_m=A/\sqrt{1+A^2}$,

$$
k_e=\frac{1+A^2}{\sqrt{1+A^2}}-A=\sqrt{1+A^2}-A. \tag{2}
$$

This is the view factor between floor and opening. Floor and opening have equal areas, so the mean electron flux on the floor is $k_e\Gamma_e(V)$.

## Step 3: current balance

Let $k_i$ be the fraction of ions entering the slot that reach the floor. The flat reference surface receives both fluxes in full, whereas the floor receives the fractions $k_i$ and $k_e$. Zero net current requires

$$
\Gamma_i=\Gamma_e(V_f),\qquad k_i\Gamma_i=k_e\Gamma_e(V). \tag{3}
$$

Equation (1) gives $\Gamma_e(V)=\Gamma_e(V_f)\,e^{eU/T_e}$. Substituting this and the first balance into the second leaves $k_i=k_e\,e^{eU/T_e}$, hence

$$
\boxed{U=\frac{T_e}{e}\ln\frac{k_i}{k_e}} \tag{4}
$$

The balance is stable. The net positive current to the floor is proportional to $k_i-k_e e^{eU/T_e}$. It is positive below the balance potential, which raises $U$, and negative above it, which lowers $U$.

For the vertical ions of premise 2, $k_i=1$. Because $(\sqrt{1+A^2}-A)(\sqrt{1+A^2}+A)=1$,

$$
U=\frac{T_e}{e}\ln\!\left(A+\sqrt{1+A^2}\right)=\frac{T_e}{e}\,\operatorname{arsinh}A. \tag{5}
$$

A flat surface, $A=0$, gives $U=0$. For large $A$ the product $Ak_e$ tends to $1/2$, so $U$ approaches $(T_e/e)(\ln A+\ln 2)$. At fixed $A$, the shading potential is proportional to $T_e$.

## Step 4: the range allowed by the sheath

The first balance in (3), with the two flux expressions, gives the sheath drop above the flat surface:

$$
e(V_s-V_f)=\frac{T_e}{2}\ln\frac{m_i}{2\pi m_e}. \tag{6}
$$

An ion enters the sheath with kinetic energy $T_e/2$ and gains this drop. It strikes the flat surface with energy

$$
E_0=\frac{T_e}{2}\left(1+\ln\frac{m_i}{2\pi m_e}\right). \tag{7}
$$

At the guarded floor its energy is $E_0-eU$. Premise 5 requires $V\le V_s$, which means $eU\le E_0-T_e/2$. With (5) and (6), this becomes a condition on the geometry:

$$
A\le A_{\max}=\sinh\!\left(\frac12\ln\frac{m_i}{2\pi m_e}\right). \tag{8}
$$

Within this range, the potential in (5) lies below the ion-energy bound $E_0/e$.

## Step 5: a floating mask reaches the ion-energy bound

Now replace premises 4 and 5 by a different condition. The mask top and the opening plane stay at $V_f$. Inside the slot the potential depends on depth alone and rises monotonically to $V_f+U$ at the floor. The sidewall potential is imposed, and its source carries off the sidewall current.

The electron flux through the opening is now $\Gamma_e(V_f)=\Gamma_i$, whatever the value of $U$. The field is vertical, so it leaves sideways velocities unchanged. Electrons that enter close enough to a sidewall while moving toward it are lost there at any finite $U$. The floor therefore receives an electron flux smaller than $\Gamma_i$.

Vertical ions all reach the floor while $eU<E_0$. The net current stays positive and $U$ keeps rising. Once $eU>E_0$, the ions turn back while electrons continue to arrive, and $U$ falls. The floor therefore settles at

$$
U_{\text{float}}=\frac{E_0}{e}. \tag{9}
$$

The logarithmic law thus belongs to the field-free slot. With a floating mask and a purely vertical field, the ion energy sets the potential.

## Numerical illustration: a pulsed-plasma afterglow

Consider a model afterglow with $T_e=$ 0.5 eV, an assumed ion mass of 28 amu and an assumed aspect ratio $A=$ 10. The ions are vertical, so $k_i=1$.

| Quantity | Source | Value |
|---|---|---|
| Electron view factor $k_e$ | (2) | 0.0499 |
| Shading potential $U$, guarded slot | (5) | 1.50 V |
| Ion energy $E_0$ at the flat surface | (7) | 2.50 eV |
| Ion energy $E_0-eU$ at the guarded floor | Step 4 | 1.00 eV |
| Largest aspect ratio $A_{\max}$ for (5) | (8) | 45.1 |
| Floor potential $U_{\text{float}}$, floating mask | (9) | 2.50 V |

The chosen aspect ratio is below $A_{\max}$, so (5) applies to the guarded slot. Its floor charges to 1.50 V above a flat isolated surface. With the floating mask and vertical field of Step 5, the same plasma charges the floor to 2.50 V.